**Effective density of a Fang-Howard electron gas**

The program tests that the Hartree total energy of the trial function $\psi\propto z\,e^{-bz/2}$ is least at $b^3=12mK(N_d+\frac{11}{32}N_s)/\hbar^2$. Here $N_s$ and $N_d$ are the areal densities of electrons and depletion charges, $m$ is the mass normal to the wall, and $K=e^2/\varepsilon$ with $\varepsilon$ the permittivity. It asserts the needed integrals symbolically, and it asserts that direct sums over charge pairs, minimized for four pairs of densities, give the coefficient $11/32$ within 0.001. It also asserts that a frozen-potential minimization returns the same $b$, and that minimizing the subband level gives $11/16$ instead. For round parameters in the regime of a gallium-nitride channel, the output shows $b=1.285\ \mathrm{nm^{-1}}$ and a mean distance of 2.34 nm. The trial total energy lies 3.4% above that of a one-subband Hartree solution on a grid. Replacing the hard wall by a finite barrier moves the mean position in the grid solution from 2.19 nm to 1.85 nm for a 1.8 eV barrier and to 1.48 nm for a 0.5 eV barrier. This is mostly a shift of the gas toward the barrier, not a thinning of the layer.

## Program and output

```python
"""
Fang-Howard electron gas: the Hartree total energy is least when
    b**3 = 12 m K (N_d + 11/32 N_s) / hbar**2,   K = e**2 / permittivity.
psi(z) = sqrt(b**3/2) z exp(-b z/2) for z > 0, with a hard wall at z = 0.
N_s: electrons per area; N_d: depletion charges per area (both positive).
m: mass normal to the wall. Energies are per electron and leave out the
in-plane kinetic energy. Internal units: nm and eV.
Model parameters are round, in the rough regime of a GaN channel.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs ----------
MASS = 0.2                 # electron masses
EPS_R = 10.0
N_S = 0.05                 # nm^-2, equals 5e12 cm^-2
N_D = 0.02                 # nm^-2, equals 2e12 cm^-2
ACCEPTORS = 1.2e-4         # nm^-3, equals 1.2e17 cm^-3
GAP = 3.4                  # eV, rough
BREAKDOWN = 3.0            # MV/cm, rough
BARRIERS = (1.8, 0.5)      # eV, rough
HB2_M = const.hbar**2 / (MASS * const.m_e * const.e) * 1e18   # eV nm^2
K = const.e / (const.epsilon_0 * EPS_R) * 1e9                # eV nm


def best(function, low=0.6, high=3.0):
    result = minimize_scalar(function, bounds=(low, high),
                             method="bounded", options={"xatol": 1e-8})
    assert result.success and low + 0.01 < result.x < high - 0.01
    return result.x


def formula_b(n_d, n_s):
    return (12 * K / HB2_M * (n_d + 11 * n_s / 32)) ** (1 / 3)


def formula_energy(b, n_d=N_D, n_s=N_S):
    return HB2_M * b**2 / 8 + 3 * K / b * (n_d + 11 * n_s / 32)


# ---------- symbolic integrals from the definitions ----------
z_s, u_s, b_s = sp.symbols("z u b", positive=True)
psi_s = sp.sqrt(b_s**3 / 2) * z_s * sp.exp(-b_s * z_s / 2)
rho_s = sp.expand(psi_s**2)
cumulative = sp.integrate(rho_s.subs(z_s, u_s), (u_s, 0, z_s))
tail = sp.expand(sp.simplify(1 - cumulative))


def half_line(expression):
    return sp.simplify(sp.integrate(sp.expand(expression), (z_s, 0, sp.oo)))


assert half_line(rho_s) == 1
assert sp.simplify(half_line(z_s * rho_s) - 3 / b_s) == 0
assert sp.simplify(half_line(z_s**2 * rho_s) - 12 / b_s**2) == 0
assert sp.simplify(half_line(tail) - 3 / b_s) == 0
tail_square = half_line(tail**2)
assert sp.simplify(tail_square - sp.Rational(33, 16) / b_s) == 0
slope_square = half_line(sp.diff(psi_s, z_s)**2)
assert sp.simplify(slope_square - b_s**2 / 4) == 0

# ---------- direct sums over charge pairs ----------
STEP, LENGTH = 0.02, 30.0
grid = STEP * np.arange(int(round(LENGTH / STEP)) + 1)
distance = np.abs(grid[:, None] - grid[None, :])
nearer = np.minimum(grid[:, None], grid[None, :])


def trial(b):
    return np.sqrt(b**3 / 2) * grid * np.exp(-b * grid / 2)


def kinetic(b):
    return HB2_M / 2 * np.sum(np.diff(trial(b))**2) / STEP


def mean_z(b):
    return STEP * np.sum(grid * trial(b)**2)


def pair_mean(b, kernel, b_other=None):
    other = trial(b if b_other is None else b_other)**2
    return STEP**2 * (trial(b)**2 @ (kernel @ other))


def electrostatic(b, n_d, n_s):
    # external charges, then each electron pair counted once
    outside = K * (n_d + n_s / 2) * mean_z(b)
    return outside - K * n_s / 4 * pair_mean(b, distance)


def coefficient(b, n_d, n_s):
    return (b**3 * HB2_M / (12 * K) - n_d) / n_s


coefficients = []
for n_d, n_s in ((0.0, 0.05), (0.02, 0.05), (0.04, 0.05), (0.02, 0.12)):
    b_direct = best(lambda b: kinetic(b) + electrostatic(b, n_d, n_s))
    coefficients.append(coefficient(b_direct, n_d, n_s))
    # tolerance covers the second-order error of the 0.02 nm grid
    assert abs(coefficients[-1] - 11 / 32) < 1e-3

b_opt = formula_b(N_D, N_S)
e_total = formula_energy(b_opt)
direct_total = kinetic(b_opt) + electrostatic(b_opt, N_D, N_S)
assert abs(direct_total / e_total - 1) < 3e-4
virial = electrostatic(b_opt, N_D, N_S) / kinetic(b_opt)
assert abs(virial - 2) < 1e-3

b_frozen = best(lambda b: kinetic(b) + K * N_D * mean_z(b)
                + K * N_S * pair_mean(b, nearer, b_opt))
assert abs(b_frozen / b_opt - 1) < 1e-3
b_level = best(lambda b: kinetic(b) + K * N_D * mean_z(b)
               + K * N_S * pair_mean(b, nearer))
level_coefficient = coefficient(b_level, N_D, N_S)
assert abs(level_coefficient - 11 / 16) < 2e-3
level_penalty = formula_energy(b_level) / e_total - 1
assert level_penalty > 0


# ---------- unrestricted one-subband Hartree solution ----------
def hartree(barrier=None):
    left = 0.0 if barrier is None else -6.0
    count = int(round((LENGTH - left) / STEP)) - 1
    z = left + STEP * np.arange(1, count + 1)
    middle = z - STEP / 2
    wall = np.zeros(count)
    if barrier is not None:
        wall[z < -STEP / 4] = barrier
        wall[np.abs(z) < STEP / 4] = barrier / 2
    positive = np.clip(z, 0, None)
    density = b_opt**3 / 2 * positive**2 * np.exp(-b_opt * positive)
    hop = HB2_M / (2 * STEP**2)
    for _ in range(200):
        beyond = 1 - STEP * (np.cumsum(density) - density)
        slope = K * np.where(middle > 0, N_D + N_S * beyond,
                             -N_S * (1 - beyond))
        potential = STEP * np.cumsum(slope)
        potential -= STEP * np.sum(slope[middle < 0])
        levels, states = eigh_tridiagonal(
            potential + wall + 2 * hop, -hop * np.ones(count - 1),
            select="i", select_range=(0, 14))
        new = states[:, 0]**2 / STEP
        change = np.max(np.abs(new - density))
        density = density + 0.5 * (new - density)
        if change < 1e-8:
            break
    assert change < 1e-8
    return z, levels, density, beyond


z_h, levels_h, density_h, beyond_h = hartree()
total_h = levels_h[0] - K * N_S / 2 * STEP * np.sum(beyond_h**2)
mean_h = STEP * np.sum(z_h * density_h)
excess = e_total / total_h - 1
assert 0 < excess < 0.08

# ---------- energies of the trial gas ----------
t_opt = HB2_M * b_opt**2 / 8
v_dep = 3 * K * N_D / b_opt
v_gas = 33 * K * N_S / (16 * b_opt)
level = t_opt + v_dep + v_gas
level_direct = (kinetic(b_opt) + K * N_D * mean_z(b_opt)
                + K * N_S * pair_mean(b_opt, nearer))
assert abs(level_direct / level - 1) < 3e-4
fermi = np.pi * HB2_M * N_S
spacing = levels_h[1] - levels_h[0]
assert spacing > fermi       # one occupied subband at zero temperature


# ---------- sizes of neglected effects ----------
def upper_share(temperature):
    kt = const.k * temperature / const.e
    states = 1 / (np.pi * HB2_M)

    def filling(mu):
        return states * kt * np.logaddexp(0, (mu - levels_h) / kt)
    mu = brentq(lambda x: filling(x).sum() - N_S,
                levels_h[0] - 1, levels_h[0] + 1)
    return filling(mu)[1:].sum() / N_S


shares = [upper_share(t) for t in (300, 450)]
assert 0 < shares[0] < shares[1] < 1

penetration = []
for height in BARRIERS:
    z_b, levels_b, density_b, _ = hartree(height)
    inside = STEP * np.sum(density_b[z_b < -STEP / 4])
    penetration.append((inside, STEP * np.sum(z_b * density_b)))
    assert levels_b[0] < min(height, levels_h[0])
assert penetration[0][0] < penetration[1][0]

k_f = np.sqrt(2 * np.pi * N_S)


def form_factor(q, b):
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q)**3)


def exchange(b=None):
    # overlap of two displaced Fermi discs; b=None means zero thickness
    def integrand(q):
        root = np.sqrt(max(4 * k_f**2 - q**2, 0))
        lens = 2 * k_f**2 * np.arccos(min(q / (2 * k_f), 1)) - q * root / 2
        shape = 1.0 if b is None else form_factor(q, b)
        return shape * lens / (4 * np.pi**2)
    return -K / (4 * np.pi * N_S) * quad(integrand, 0, 2 * k_f)[0]


for q in (0.3, 1.0):
    summed = pair_mean(b_opt, np.exp(-q * distance))
    assert abs(summed - form_factor(q, b_opt)) < 2e-4
assert abs(exchange() / (-K * k_f / (3 * np.pi**2)) - 1) < 1e-6
b_exchange = best(lambda b: formula_energy(b) + exchange(b))
b_curved = best(lambda b: formula_energy(b) - 6 * K * ACCEPTORS / b**2)
mass_rise = 2 * (t_opt + fermi / 2) / GAP
depth = N_D / ACCEPTORS
bending = K * N_D * depth / 2
surface_field = 10 * K * (N_S + N_D)          # 1 V/nm = 10 MV/cm
gas_height = 3 * K * N_S / b_opt
assert surface_field < BREAKDOWN and gas_height < GAP


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Mass normal to wall", MASS, "m_e")
show("Relative permittivity", EPS_R)
show("Electron density N_s", N_S * 1e14, "cm^-2")
show("Depletion density N_d", N_D * 1e14, "cm^-2")
show("Acceptor density", ACCEPTORS * 1e21, "cm^-3")
show("hbar^2/m", HB2_M, "eV nm^2", 5)
show("K = e^2/permittivity", K, "eV nm", 5)
show("11/32 as a decimal", 11 / 32, "", 6)
show("Lowest coefficient from pair sums", min(coefficients), "", 5)
show("Highest coefficient from pair sums", max(coefficients), "", 5)
show("Coefficient if level is minimized", level_coefficient, "", 5)
show("Effective density N*", (N_D + 11 * N_S / 32) * 1e14, "cm^-2")
show("b", b_opt, "nm^-1")
show("b from frozen-potential minimum", b_frozen, "nm^-1")
show("b if level is minimized", b_level, "nm^-1")
show("Total-energy penalty of that b", 100 * level_penalty, "%", 3)
show("Mean distance 3/b", 3 / b_opt, "nm")
show("Kinetic energy", t_opt, "eV")
show("Depletion energy", v_dep, "eV")
show("Gas potential energy in level", v_gas, "eV")
show("Gas energy in total (half)", v_gas / 2, "eV")
show("Total energy per electron", e_total, "eV")
show("Subband level", level, "eV")
show("Electrostatic/kinetic, pair sums", virial, "", 5)
show("Grid Hartree total energy", total_h, "eV")
show("Trial total energy too high by", 100 * excess, "%", 3)
show("Grid Hartree subband level", levels_h[0], "eV")
show("Grid Hartree mean distance", mean_h, "nm")
show("Fermi energy above subband", fermi, "eV")
show("Spacing to second subband", spacing, "eV")
show("Upper-subband share at 300 K", 100 * shares[0], "%", 3)
show("Upper-subband share at 450 K", 100 * shares[1], "%", 3)
for height, (inside, centre) in zip(BARRIERS, penetration):
    show(f"Share at grid points inside {height} eV barrier", 100 * inside, "%", 3)
    show(f"Mean position, {height} eV barrier", centre, "nm")
show("Exchange energy, zero thickness", exchange(), "eV", 3)
show("Exchange energy, trial thickness", exchange(b_opt), "eV", 3)
show("Shift of b by exchange", 100 * (b_exchange / b_opt - 1), "%", 3)
show("Gap (rough)", GAP, "eV")
show("Nonparabolic mass rise (estimate)", 100 * mass_rise, "%", 2)
show("Shift of b by that mass rise",
     100 * ((1 + mass_rise)**(1 / 3) - 1), "%", 2)
show("Shift of b by 10% heavier mass", 100 * (1.1**(1 / 3) - 1), "%", 2)
show("Depletion depth", depth, "nm")
show("Band bending in depletion layer", bending, "eV", 3)
show("Shift of b by depletion curvature",
     100 * (b_curved / b_opt - 1), "%", 2)
show("Field at the wall", surface_field, "MV/cm", 3)
show("Field behind the gas", 10 * K * N_D, "MV/cm", 3)
show("Breakdown field (rough)", BREAKDOWN, "MV/cm")
show("Potential-energy rise due to gas", gas_height, "eV", 3)
print("finished without a failed check")
```

Output:

```
Mass normal to wall: 0.2 m_e
Relative permittivity: 10
Electron density N_s: 5e+12 cm^-2
Depletion density N_d: 2e+12 cm^-2
Acceptor density: 1.2e+17 cm^-3
hbar^2/m: 0.381 eV nm^2
K = e^2/permittivity: 1.8095 eV nm
11/32 as a decimal: 0.34375
Lowest coefficient from pair sums: 0.34378
Highest coefficient from pair sums: 0.34396
Coefficient if level is minimized: 0.68769
Effective density N*: 3.719e+12 cm^-2
b: 1.285 nm^-1
b from frozen-potential minimum: 1.285 nm^-1
b if level is minimized: 1.458 nm^-1
Total-energy penalty of that b: 1.68 %
Mean distance 3/b: 2.336 nm
Kinetic energy: 0.07858 eV
Depletion energy: 0.08452 eV
Gas potential energy in level: 0.1453 eV
Gas energy in total (half): 0.07264 eV
Total energy per electron: 0.2357 eV
Subband level: 0.3084 eV
Electrostatic/kinetic, pair sums: 2.0001
Grid Hartree total energy: 0.2281 eV
Trial total energy too high by: 3.36 %
Grid Hartree subband level: 0.3009 eV
Grid Hartree mean distance: 2.189 nm
Fermi energy above subband: 0.05985 eV
Spacing to second subband: 0.1354 eV
Upper-subband share at 300 K: 2 %
Upper-subband share at 450 K: 6.68 %
Share at grid points inside 1.8 eV barrier: 0.741 %
Mean position, 1.8 eV barrier: 1.851 nm
Share at grid points inside 0.5 eV barrier: 5.88 %
Mean position, 0.5 eV barrier: 1.478 nm
Exchange energy, zero thickness: -0.0343 eV
Exchange energy, trial thickness: -0.0239 eV
Shift of b by exchange: 1.39 %
Gap (rough): 3.4 eV
Nonparabolic mass rise (estimate): 6.4 %
Shift of b by that mass rise: 2.1 %
Shift of b by 10% heavier mass: 3.2 %
Depletion depth: 166.7 nm
Band bending in depletion layer: 3.02 eV
Shift of b by depletion curvature: -0.34 %
Field at the wall: 1.27 MV/cm
Field behind the gas: 0.362 MV/cm
Breakdown field (rough): 3 MV/cm
Potential-energy rise due to gas: 0.211 eV
finished without a failed check
```
